# How shear toughening can stop buckle sides while the front advances: verification in Python

```python
"""Why the sides of a straight film buckle can stop while its front advances.

Result under test: for a film under equibiaxial compression sigma, buckled over
half-width b with s = sigma_c(b)/sigma and G0 = sigma^2 h/(2 E'),
    front mean release rate  G_ss   = G0 (1-s)^2,
    side release rate        G_side = G0 (1-s)(1+3s)  >  G_ss,
    side phase angle        |psi|   = 90 deg - omega + atan(sqrt(1/s-1)/2).
Constant toughness therefore forbids arrested sides with an advancing front;
toughness rising with |psi| can permit it.
E' = E/(1-nu^2); h film thickness; omega angle of the edge crack problem;
Gamma = Gamma_I (1+tan^2((1-lam) psi)) is the model interface toughness.
t = h dN/(sqrt(12) M) compares edge membrane force dN with edge moment M.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.interpolate import BarycentricInterpolator
from scipy.optimize import brentq, minimize
from scipy.special import j1

# ---- Edge crack: dislocations on a crack at unit depth below a free surface
def crack_phases(half_length, n=1000):
    """Phase angles (deg) at the right tip for face pressure and face shear."""
    angle = (2*np.arange(1, n + 1) - 1)*np.pi/(2*n)
    source = np.cos(angle)
    field = np.cos(np.arange(1, n)*np.pi/n)
    d = half_length*(field[:, None] - source[None, :])
    z = 1/(2 - 1j*d)
    cross = 4*(z**3).real
    normal = 1/d - (z + 2*z**2 + 4*z**3).imag
    shear = 1/d - (z - 2*z**2 + 4*z**3).imag
    matrix = np.zeros((2*n, 2*n))
    matrix[:n-1, :n] = normal
    matrix[:n-1, n:] = cross
    matrix[n-1:2*n-2, :n] = -cross
    matrix[n-1:2*n-2, n:] = shear
    matrix[2*n-2, :n] = 1      # no net opening dislocation
    matrix[2*n-1, n:] = 1      # no net sliding dislocation
    loads = np.zeros((2*n, 2))
    loads[:n-1, 0] = -1        # pressure lifting the film
    loads[n-1:2*n-2, 1] = field  # shear pulling the film toward the centre
    density = np.linalg.solve(matrix, loads*n)
    # Chebyshev interpolation of the regular density to the crack tip
    weights = np.full(n, 0.5)
    for k in range(1, n):
        weights += np.cos(k*angle)
    weights *= 2/n
    k_one = weights @ density[:n]
    k_two = weights @ density[n:]
    return np.degrees(np.arctan2(k_two, k_one))

phases = np.array([crack_phases(L) for L in (40, 80, 160)])
limit = (8*phases[2] - 6*phases[1] + phases[0])/3
linear_limit = 2*phases[2] - phases[1]
assert abs(limit[0] - linear_limit[0]) < 0.2
omega = 90 + limit[0]
assert 0 < omega < 90
# Beam theory for the shear load: dN = L/3, M = h L/6, so t = 1/sqrt(3).
shear_prediction = -(90 - omega) - np.degrees(np.arctan(1/np.sqrt(3)))
# Substrate compliance leaves (h/L) log(L/h) terms in the extrapolation.
assert abs(limit[1] - shear_prediction) < 2.0

# ---- Closed formulas for the straight strip
def side_rate(s):
    return (1 - s)*(1 + 3*s)

def front_rate(s):
    return (1 - s)**2

def side_t(s):
    return 0.5*np.sqrt(1/s - 1)

def phase_from_t(t):
    return 90 - omega + np.degrees(np.arctan(t))

def toughness_ratio(psi, lam):
    return 1 + np.tan(np.radians((1 - lam)*psi))**2

# ---- Strip energy by direct Ritz minimization (no buckling formula used)
node, weight = np.polynomial.legendre.leggauss(40)
node, weight = (node + 1)/2, weight/2
basis = [Polynomial([1, 0, -1])**2*Polynomial([0]*(2*k) + [1])
         for k in range(5)]
first = np.array([p.deriv(1)(node) for p in basis])
second = np.array([p.deriv(2)(node) for p in basis])
stretch = (first*weight) @ first.T
bend = (second*weight) @ second.T
to_basis = np.linalg.inv(np.linalg.cholesky(bend)).T
stretch_c = to_basis.T @ stretch @ to_basis
edge_curvature = np.array([p.deriv(2)(1.0) for p in basis])

def ritz_strip(q):
    """q = (h/b)^2 E'/sigma; released fraction, edge force and moment."""
    def energy(c):
        relief = q*(c @ stretch_c @ c)/2
        return 0.5*(1 - relief)**2 + q*q*(c @ c)/24
    def slope(c):
        relief = q*(c @ stretch_c @ c)/2
        return -(1 - relief)*q*(stretch_c @ c) + q*q*c/12
    best = minimize(energy, np.array([5.0, 0.5, 0.1, 0.0, 0.0]), jac=slope,
                    method="BFGS", options={"gtol": 1e-11, "maxiter": 2000})
    c = best.x
    force = q*(c @ stretch_c @ c)/2
    moment = q*abs(edge_curvature @ (to_basis @ c))/12
    return 1 - 2*best.fun, force, moment

worst_side = 0.0
for s in (0.7, 0.4, 0.15):
    q = 12*s/np.pi**2
    released, force, moment = ritz_strip(q)
    step = 1e-3
    up = (1 + step)*ritz_strip(q/(1 + step)**2)[0]
    down = (1 - step)*ritz_strip(q/(1 - step)**2)[0]
    numerical_side = (up - down)/(2*step)
    assert abs(released - front_rate(s)) < 1e-4
    assert abs(numerical_side - side_rate(s)) < 1e-3
    assert abs(12*moment**2 + force**2 - numerical_side) < 3e-3
    assert abs(force/(np.sqrt(12)*moment) - side_t(s)) < 3e-3
    assert numerical_side > released   # the side is always driven harder
    worst_side = max(worst_side, abs(numerical_side - side_rate(s)))

# ---- Model film
E, nu, h, sigma = 100e9, 0.3, 500e-9, 1e9
gamma_I, lam = 0.1, 0.1
E_plane = E/(1 - nu**2)
G0 = sigma**2*h/(2*E_plane)
b0 = h*np.pi*np.sqrt(E_plane/(12*sigma))
s_close = 1/(1 + 4*np.tan(np.radians(omega))**2)

def side_gamma(s):
    return gamma_I*toughness_ratio(phase_from_t(side_t(s)), lam)

def excess(s):
    return G0*side_rate(s) - side_gamma(s)

s_stop = brentq(excess, s_close*1.0001, 0.5)
s_start = brentq(excess, 0.5, 0.99999)
b_stop, b_start = b0/np.sqrt(s_stop), b0/np.sqrt(s_start)
# For a buckle kept straight, arrest is stable against uniform width changes
# and onset is unstable; wavy modes are not tested here.
assert excess((b0/(1.002*b_stop))**2) < 0 < excess((b0/(0.998*b_stop))**2)
assert excess((b0/(1.002*b_start))**2) > 0 > excess((b0/(0.998*b_start))**2)
gamma_start = side_gamma(s_start)
# With toughness frozen at its onset value the side never stops again.
later_widths = np.linspace(1.01*b_start, 50*b_start, 5000)
assert np.all(G0*side_rate((b0/later_widths)**2) > gamma_start)

# ---- Circular buckle: estimate of the mode at the leading tip
# theta = -(dW/drho)/rho with W = w/h; g = added radial force times R^2/D.
# In z = rho^2 the radial operator y'' + 3y'/rho becomes 4 z y_zz + 8 y_z.
def solve_circle(final_load, n=32):
    """Follow the first axisymmetric buckle up to final_load = sigma h R^2/D."""
    x = np.cos(np.pi*np.arange(n + 1)/n)
    scale = np.ones(n + 1)
    scale[[0, -1]] = 2
    scale *= (-1.0)**np.arange(n + 1)
    gap = x[:, None] - x[None, :] + np.eye(n + 1)
    diff = np.outer(scale, 1/scale)/gap
    diff -= np.diag(diff.sum(axis=1))
    diff *= 2                          # derivative with respect to z
    z = (1 + x)/2                      # first point is the edge z = 1
    radial_op = 4*z[:, None]*(diff @ diff) + 8*diff
    coupling = 6*(1 - nu**2)
    force_op = radial_op.copy()
    force_op[0] = 2*diff[0]            # no radial displacement at the edge
    force_op[0, 0] += 1 - nu
    inside = np.ones(n + 1)
    inside[0] = 0
    # Starting guess: shape of the linear buckling mode just above threshold
    argument = 3.8317*np.sqrt(np.abs(z)) + 1e-9
    theta = 4.3*2*j1(argument)/argument
    g = np.linalg.solve(force_op, -coupling*inside*theta**2)
    for load in np.geomspace(20, final_load, 25):
        converged = False
        for _ in range(40):
            r_theta = radial_op @ theta - (g - load)*theta
            r_theta[0] = theta[0]
            r_g = force_op @ g + coupling*inside*theta**2
            a = radial_op - np.diag(g - load)
            a[0] = 0
            a[0, 0] = 1
            jac = np.block([[a, -np.diag(inside*theta)],
                            [np.diag(2*coupling*inside*theta), force_op]])
            change = np.linalg.solve(jac, -np.concatenate([r_theta, r_g]))
            theta = theta + change[:n+1]
            g = g + change[n+1:]
            if np.max(np.abs(change)) < 1e-7:
                converged = True
                break
        assert converged
        assert np.min(theta[1:]) > 0   # buckled, and on the first branch
    return z, theta, diff @ theta, g, diff @ g

def circle_edge(result):
    """Edge moment and membrane force in plate units."""
    return abs(2*result[2][0]), result[3][0]

def released_circle(result, load):
    """Released energy divided by 2 pi D h^2/R^2."""
    z = result[0]
    theta, theta_z, g, g_z = [BarycentricInterpolator(z, y)(node**2)
                              for y in result[1:]]
    radial = g - load
    hoop = radial + 2*node**2*g_z
    bending = 0.5*(2*theta + 2*node**2*theta_z)**2
    membrane = radial**2 + hoop**2 - 2*nu*radial*hoop
    before = 2*(1 - nu)*load**2
    density = (before - membrane)/(24*(1 - nu**2)) - bending
    return np.sum(weight*node*density)

load_tip = np.pi**2/s_stop
circle = solve_circle(load_tip)
edge_m, edge_n = circle_edge(circle)
fine_m, fine_n = circle_edge(solve_circle(load_tip, 44))
assert abs(fine_m/edge_m - 1) < 1e-5 and abs(fine_n/edge_n - 1) < 1e-5
t_tip = edge_n/(np.sqrt(12)*edge_m)
circle_rate = (12*edge_m**2 + edge_n**2)/load_tip**2
dl = 0.01*load_tip
I_mid = released_circle(circle, load_tip)
I_up = released_circle(solve_circle(load_tip + dl), load_tip + dl)
I_dn = released_circle(solve_circle(load_tip - dl), load_tip - dl)
rate_energy = 2*(load_tip*(I_up - I_dn)/(2*dl) - I_mid)
rate_edge = (12*edge_m**2 + edge_n**2)/24
assert abs(rate_energy/rate_edge - 1) < 5e-3

# ---- Energy budget of the front at the arrested width
psi_side = phase_from_t(side_t(s_stop))
psi_tip = phase_from_t(t_tip)
assert psi_tip < psi_side < 90
psi_front = psi_tip + (psi_side - psi_tip)*node**2

def mean_front_ratio(exponent):
    return np.sum(weight*toughness_ratio(psi_front, exponent))

gamma_side = side_gamma(s_stop)
gamma_tip = gamma_I*toughness_ratio(psi_tip, lam)
gamma_front = gamma_I*mean_front_ratio(lam)
G_front = G0*front_rate(s_stop)
allowed = front_rate(s_stop)/side_rate(s_stop)
assert gamma_front < G_front < gamma_side

# ---- Numbers for the text
print(f"Young modulus E = {E/1e9:.0f} GPa, Poisson ratio = {nu:.1f}")
print(f"plane-strain modulus E' = {E_plane/1e9:.2f} GPa")
print(f"film thickness h = {h*1e9:.0f} nm, stress sigma = {sigma/1e9:.1f} GPa")
print(f"Gamma_I = {gamma_I:.2f} J/m^2, lambda = {lam:.1f}")
print(f"omega from crack equations = {omega:.2f} deg")
print(f"shear-load phase: computed {limit[1]:.2f} deg, "
      f"predicted {shear_prediction:.2f} deg")
print(f"largest Ritz error of G_side/G0 = {worst_side:.1e}")
print(f"G0 = {G0:.4f} J/m^2")
print(f"straight-mode buckling half-width b0 = {b0*1e6:.3f} um")
print(f"half-width of peak G_side = {np.sqrt(3)*b0*1e6:.3f} um")
print(f"face-closure half-width = {b0/np.sqrt(s_close)*1e6:.3f} um")
print(f"face-closure sigma/sigma_c = {1/s_close:.3f}")
print("widening: b (um), |psi| (deg), G_side, Gamma_side, G_ss (J/m^2)")
for b in (5e-6, 7e-6, 9e-6, 11e-6, 12e-6, 13e-6):
    s = (b0/b)**2
    assert s > s_close
    print(f"  {b*1e6:5.1f} {phase_from_t(side_t(s)):7.2f} "
          f"{G0*side_rate(s):8.4f} {side_gamma(s):8.4f} "
          f"{G0*front_rate(s):8.4f}")
print(f"onset half-width = {b_start*1e6:.3f} um")
print(f"onset |psi| = {phase_from_t(side_t(s_start)):.2f} deg")
print(f"onset side toughness = {gamma_start:.4f} J/m^2")
print(f"arrest half-width = {b_stop*1e6:.3f} um")
print(f"arrest s = {s_stop:.4f}, sigma/sigma_c = {1/s_stop:.3f}")
print(f"arrest crest height = {h*np.sqrt(4/3*(1/s_stop-1))*1e6:.3f} um")
print(f"arrest side t = {side_t(s_stop):.4f}")
print(f"arrest side |psi| = {psi_side:.2f} deg")
print(f"arrest G_side = Gamma_side = {gamma_side:.4f} J/m^2")
print(f"G_side at arrest / onset toughness = {gamma_side/gamma_start:.2f}")
print(f"circular-edge t = {t_tip:.4f}, tip |psi| = {psi_tip:.2f} deg")
print(f"circular-edge G = {G0*circle_rate:.4f} J/m^2")
print(f"circle G, energy/edge ratio = {rate_energy/rate_edge:.5f}")
print(f"tip toughness = {gamma_tip:.4f} J/m^2")
print(f"estimated mean front toughness = {gamma_front:.4f} J/m^2")
print(f"front mean release rate G_ss = {G_front:.4f} J/m^2")
print(f"required side/front toughness ratio = {1/allowed:.3f}")
print("same width, Gamma_I rescaled for arrest: lambda, estimated side/front toughness ratio")
for trial in (0.1, 0.2, 0.3):
    ratio = toughness_ratio(psi_side, trial)/mean_front_ratio(trial)
    print(f"  {trial:.1f} {ratio:.3f}")
print("all good")
```

Running it gives:

```
Young modulus E = 100 GPa, Poisson ratio = 0.3
plane-strain modulus E' = 109.89 GPa
film thickness h = 500 nm, stress sigma = 1.0 GPa
Gamma_I = 0.10 J/m^2, lambda = 0.1
omega from crack equations = 52.08 deg
shear-load phase: computed -68.10 deg, predicted -67.92 deg
largest Ritz error of G_side/G0 = 3.5e-06
G0 = 2.2750 J/m^2
straight-mode buckling half-width b0 = 4.753 um
half-width of peak G_side = 8.233 um
face-closure half-width = 13.095 um
face-closure sigma/sigma_c = 7.589
widening: b (um), |psi| (deg), G_side, Gamma_side, G_ss (J/m^2)
    5.0   47.19   0.8122   0.1838   0.0210
    7.0   66.31   2.9219   0.3925   0.6606
    9.0   76.72   3.0132   0.7819   1.1828
   11.0   84.14   2.8867   1.6452   1.5047
   12.0   87.14   2.8209   2.4824   1.6171
   13.0   89.77   2.7613   3.9034   1.7073
onset half-width = 4.796 um
onset |psi| = 41.77 deg
onset side toughness = 0.1593 J/m^2
arrest half-width = 12.279 um
arrest s = 0.1499, sigma/sigma_c = 6.673
arrest crest height = 1.375 um
arrest side t = 1.1909
arrest side |psi| = 87.90 deg
arrest G_side = Gamma_side = 2.8036 J/m^2
G_side at arrest / onset toughness = 17.60
circular-edge t = 0.6182, tip |psi| = 69.65 deg
circular-edge G = 2.3037 J/m^2
circle G, energy/edge ratio = 1.00000
tip toughness = 0.4748 J/m^2
estimated mean front toughness = 0.8796 J/m^2
front mean release rate G_ss = 1.6443 J/m^2
required side/front toughness ratio = 1.705
same width, Gamma_I rescaled for arrest: lambda, estimated side/front toughness ratio
  0.1 3.187
  0.2 1.980
  0.3 1.544
all good
```
